# Inferring a Constant Acid Diffusivity from One Front in a Resist Bilayer: a numerical check

```python
# Result under test: acid initially at concentration C0 for x < 0 and absent
# for x > 0 spreads with constant diffusivity D as C/C0 = erfc(x/(2 sqrt(D t)))/2.
# If C = f C0 lies at depth X after time t, then D = X^2/(4 t z^2), erfc(z) = 2 f.
# Lengths in nm, times in s, temperatures in K, energies in eV, C in units of C0.
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv

depth, bake_time, level = 20.0, 90.0, 0.10
layer = 100.0          # thickness of each layer
cell = 0.5             # width of a finite-volume cell


def diffusivity_from(erfc_value, x=depth, t=bake_time):
    """Diffusivity for which erfc(x/(2 sqrt(D t))) equals erfc_value."""
    return x**2 / (4 * t * erfcinv(erfc_value)**2)


# ---------- finite-volume model, sealed outer faces, no erfc inside ----------
@lru_cache(maxsize=None)
def modes(ratio=1.0, free_thickness=layer):
    """Decay modes for unit diffusivity at x > 0 and 'ratio' at x < 0."""
    n_loaded, n_free = round(layer / cell), round(free_thickness / cell)
    x = (np.arange(n_loaded + n_free) - n_loaded + 0.5) * cell
    d = np.where(x < 0, ratio, 1.0)
    face = 2 * d[1:] * d[:-1] / (d[1:] + d[:-1]) / cell**2
    diagonal = np.append(face, 0) + np.insert(face, 0, 0)
    rates, vectors = eigh_tridiagonal(diagonal, -face)
    return x, rates, vectors


def simulate(D, t=bake_time, ratio=1.0, free_thickness=layer):
    x, rates, vectors = modes(ratio, free_thickness)
    start = (x < 0).astype(float)
    return x, vectors @ (np.exp(-rates * D * t) * (vectors.T @ start))


def at_mark(x, c):
    return np.interp(depth, x, c)


def front(x, c, wanted):
    i = np.argmax(c < wanted)
    return x[i-1] + cell * (c[i-1] - wanted) / (c[i-1] - c[i])


def infer_by_simulation(wanted):
    return brentq(lambda D: at_mark(*simulate(D)) - wanted, 0.3, 5.0)


def integrate(diffusivity, times, loss=0.0):
    """Time stepping with diffusivity(t, c at cell faces) and first-order loss."""
    x = modes()[0]

    def rate(t, c):
        middle = 0.5 * (c[1:] + c[:-1])
        flow = diffusivity(t, middle) * np.diff(c) / cell**2
        return np.append(flow, 0) - np.insert(flow, 0, 0) - loss * c

    run = solve_ivp(rate, (0, times[-1]), (x < 0).astype(float), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-10, lband=1, uband=1)
    assert run.success
    return x, run.y.T


# ---------- main result ----------
z = erfcinv(2 * level)
D = diffusivity_from(2 * level)
root_Dt = np.sqrt(D * bake_time)

xs, ts, Ds = sp.symbols("x t D", positive=True)
trial = sp.erfc(xs / (2 * sp.sqrt(Ds * ts))) / 2
assert sp.simplify(sp.diff(trial, ts) - Ds * sp.diff(trial, xs, 2)) == 0

x, c = simulate(D)
profile_error = np.max(np.abs(c - erfc(x / (2 * root_Dt)) / 2))
assert profile_error < 2e-4
D_simulated = infer_by_simulation(level)
assert abs(D_simulated / D - 1) < 1e-3

crossed = np.sqrt(D * bake_time / np.pi)
crossed_simulated = np.sum(c[x > 0]) * cell
assert abs(crossed_simulated / crossed - 1) < 1e-3

front_quarter = front(*simulate(D, bake_time / 4), level)
front_half = front(*simulate(D, bake_time / 2), level)
assert abs(front_quarter / (depth / 2) - 1) < 3e-3
assert abs(front_half / (depth / np.sqrt(2)) - 1) < 3e-3

# ---------- sensitivity to the concentration level ----------
slope = 2 * np.sqrt(np.pi) * np.exp(z**2) / z
slope_simulated = np.log(infer_by_simulation(level + 0.005)
                         / infer_by_simulation(level - 0.005)) / 0.01
assert abs(slope_simulated / slope - 1) < 0.01

# ---------- first-order acid loss ----------
loss = 0.001
D_loss = diffusivity_from(2 * level * np.exp(loss * bake_time))
x, history = integrate(lambda t, m: D_loss, [bake_time], loss)
assert abs(at_mark(x, history[-1]) - level) < 2e-4

# ---------- quencher in the acid-free layer, same mobility as the acid ----------
quencher = 0.05
D_quencher = diffusivity_from(2 * (level + quencher) / (1 + quencher))
x, rates, vectors = modes()
steps = 600
step = bake_time / steps
spread = (vectors * np.exp(-rates * D_quencher * step)) @ vectors.T
acid, base = (x < 0).astype(float), quencher * (x > 0)
speed = 100.0 * step    # finite neutralisation rate constant times C0, per step
for _ in range(steps):
    acid, base = np.maximum(spread @ acid, 0), np.maximum(spread @ base, 0)
    total = acid + base + 1 / speed
    root = np.sqrt(np.maximum(total**2 - 4 * acid * base, 0))
    reacted = 2 * acid * base / (total + root)
    acid, base = acid - reacted, base - reacted
assert abs(at_mark(x, acid) - level) < 5e-4

# ---------- loaded layer more mobile than the acid-free layer ----------
mobility_ratio = 2.0
interface = np.sqrt(mobility_ratio) / (1 + np.sqrt(mobility_ratio))
D_unequal = diffusivity_from(level / interface)
assert abs(at_mark(*simulate(D_unequal, ratio=mobility_ratio)) - level) < 3e-4

# ---------- thin acid-free layer with a sealed outer face ----------
thin = 30.0


def mirror(D_value, thickness):
    return erfc((2*thickness - depth) / (2*np.sqrt(D_value*bake_time))) / 2


D_thin = brentq(lambda d: erfc(depth / (2*np.sqrt(d*bake_time))) / 2
                + mirror(d, thin) - level, 0.5, 3.0)
assert abs(at_mark(*simulate(D_thin, free_thickness=thin)) - level) < 3e-4

# ---------- temperature: warm-up of the wafer and plate error ----------
kB = constants.k / constants.e
activation, plate, room, warm_time = 1.0, 383.0, 296.0, 5.0


def relative_D(t):
    temperature = plate - (plate - room) * np.exp(-t / warm_time)
    return np.exp(-activation / kB * (1 / temperature - 1 / plate))


effective_time = quad(relative_D, 0, bake_time, limit=200)[0]
D_plate = D * bake_time / effective_time
x, history = integrate(lambda t, m: D_plate * relative_D(t), [bake_time])
assert abs(at_mark(x, history[-1]) - level) < 2e-4
one_kelvin = np.exp(activation / kB * (1 / plate - 1 / (plate + 1))) - 1

# ---------- concentration-dependent D: also sqrt(t), but another profile ----------
second_level = 0.30
ratio_constant = erfcinv(2 * second_level) / z
x, c = simulate(D)
assert abs(front(x, c, second_level) / front(x, c, level) - ratio_constant) < 2e-3
x, history = integrate(lambda t, m: D * (1 + 2 * m), [bake_time / 4, bake_time])
early, late = front(x, history[0], level), front(x, history[1], level)
ratio_varying = front(x, history[1], second_level) / late
assert abs(late / early - 2) < 0.01
assert abs(ratio_varying - ratio_constant) > 0.03

# ---------- printed numbers ----------
def show(label, value, unit="", digits=".3f"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


def show_shift(label, value):
    print(f"{label}: D = {value:.3f} nm^2/s ({100*(value/D - 1):+.1f} %)")


show("Depth of the 10 % level", depth, "nm", ".1f")
show("Bake time", bake_time, "s", ".1f")
show("Level relative to loaded layer", level, "", ".2f")
show("Thickness of each layer", layer, "nm", ".0f")
show("z with erfc(z) = 0.2", z, "", ".5f")
show("z squared", z**2, "", ".5f")
show("sqrt(D t)", root_Dt, "nm")
show("2 sqrt(D t)", 2 * root_Dt, "nm")
show("Inferred D", D, "nm^2/s", ".4f")
show("Inferred D", D * 1e-14, "cm^2/s", ".3e")
show("D inferred by simulation", D_simulated, "nm^2/s", ".4f")
show("Largest profile difference, simulation - erfc", profile_error, "C0", ".1e")
show("Acid crossed per area, formula", crossed, "nm x C0")
show("Acid crossed per area, simulation", crossed_simulated, "nm x C0")
show("Simulated front at 22.5 s", front_quarter, "nm", ".2f")
show("Simulated front at 45 s", front_half, "nm", ".2f")
show_shift("Slip: 10 % of interface value", diffusivity_from(level))
show_shift("Slip: X = sqrt(2 D t)", depth**2 / (2 * bake_time))
show_shift("Slip: X = 2 sqrt(D t)", depth**2 / (4 * bake_time))
show("d ln D / d f, formula", slope, "", ".2f")
show("d ln D / d f, simulation", slope_simulated, "", ".2f")
show_shift("Depth 19 nm", diffusivity_from(2 * level, x=19.0))
show_shift("Depth 21 nm", diffusivity_from(2 * level, x=21.0))
show_shift("Level 9 %", diffusivity_from(0.18))
show_shift("Level 11 %", diffusivity_from(0.22))
show("Acid loss rate", loss, "1/s")
show_shift("With acid loss", D_loss)
show("Quencher loading", quencher, "C0", ".2f")
show_shift("With mobile quencher", D_quencher)
show("Mobility ratio loaded/free", mobility_ratio, "", ".1f")
show("Interface concentration, unequal mobility", interface, "C0", ".4f")
show_shift("Acid-free layer, unequal mobility", D_unequal)
show("Mirror-image acid at mark, 100 nm layer", mirror(D, layer), "C0", ".0e")
show("Thin acid-free layer", thin, "nm", ".0f")
show_shift("With thin acid-free layer", D_thin)
show("Plate temperature", plate, "K", ".0f")
show("Starting temperature", room, "K", ".0f")
show("Activation energy", activation, "eV", ".2f")
show("Warm-up time constant", warm_time, "s", ".1f")
show("Effective time at plate temperature", effective_time, "s", ".2f")
show_shift("At plate temperature, after warm-up correction", D_plate)
show("Change of D for +1 K", 100 * one_kelvin, "%", ".1f")
show("Depth ratio 30 %/10 % levels, constant D", ratio_constant)
show("Depth ratio 30 %/10 % levels, D(1 + 2C/C0)", ratio_varying)
show("Front ratio 90 s/22.5 s, D(1 + 2C/C0)", late / early)
print("OK")
```

Running it gives:

```
Depth of the 10 % level: 20.0 nm
Bake time: 90.0 s
Level relative to loaded layer: 0.10
Thickness of each layer: 100 nm
z with erfc(z) = 0.2: 0.90619
z squared: 0.82119
sqrt(D t): 11.035 nm
2 sqrt(D t): 22.070 nm
Inferred D: 1.3531 nm^2/s
Inferred D: 1.353e-14 cm^2/s
D inferred by simulation: 1.3530 nm^2/s
Largest profile difference, simulation - erfc: 3.3e-05 C0
Acid crossed per area, formula: 6.226 nm x C0
Acid crossed per area, simulation: 6.225 nm x C0
Simulated front at 22.5 s: 10.00 nm
Simulated front at 45 s: 14.14 nm
Slip: 10 % of interface value: D = 0.821 nm^2/s (-39.3 %)
Slip: X = sqrt(2 D t): D = 2.222 nm^2/s (+64.2 %)
Slip: X = 2 sqrt(D t): D = 1.111 nm^2/s (-17.9 %)
d ln D / d f, formula: 8.89
d ln D / d f, simulation: 8.90
Depth 19 nm: D = 1.221 nm^2/s (-9.8 %)
Depth 21 nm: D = 1.492 nm^2/s (+10.3 %)
Level 9 %: D = 1.236 nm^2/s (-8.6 %)
Level 11 %: D = 1.477 nm^2/s (+9.2 %)
Acid loss rate: 0.001 1/s
With acid loss: D = 1.470 nm^2/s (+8.6 %)
Quencher loading: 0.05 C0
With mobile quencher: D = 1.950 nm^2/s (+44.1 %)
Mobility ratio loaded/free: 2.0
Interface concentration, unequal mobility: 0.5858 C0
Acid-free layer, unequal mobility: D = 1.184 nm^2/s (-12.5 %)
Mirror-image acid at mark, 100 nm layer: 4e-31 C0
Thin acid-free layer: 30 nm
With thin acid-free layer: D = 1.300 nm^2/s (-3.9 %)
Plate temperature: 383 K
Starting temperature: 296 K
Activation energy: 1.00 eV
Warm-up time constant: 5.0 s
Effective time at plate temperature: 77.31 s
At plate temperature, after warm-up correction: D = 1.575 nm^2/s (+16.4 %)
Change of D for +1 K: 8.2 %
Depth ratio 30 %/10 % levels, constant D: 0.409
Depth ratio 30 %/10 % levels, D(1 + 2C/C0): 0.508
Front ratio 90 s/22.5 s, D(1 + 2C/C0): 2.000
OK
```
